# Why low-spin Rh3+ gives ZnRh2O4 a filled t2g edge: a numerical check

```python
"""
Result under test: low-spin octahedral d6 has a closed t2g shell and a
ligand-field gap to eg; a t2g hole removes that gap from the Fermi level.
Energies are in eV. delta=e_d-e_p; s,p are pd-sigma,pd-pi hoppings;
B,C are Racah parameters; F0 is mean d-d repulsion; A=F0-7C/5.
Cluster, many-electron and ideal-spinel formulas are checked by explicit
diagonalization. Lattice coordinates are in units of the Rh-O distance.
The p-d midpoint is the zero of one-electron energy.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.constants import k as boltzmann, e as charge

delta, s, p = 2.0, -3.0, 1.1
B, C, F0 = 0.05, 0.20, 2.0
A = F0 - 1.4*C

# Quadratic forms for xy, yz, zx, x2-y2, 3z2-r2, with tr(Q^2)=1.
Q = np.zeros((5, 3, 3))
for a, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    Q[a, i, j] = Q[a, j, i] = 1/np.sqrt(2)
Q[3] = np.diag([1, -1, 0])/np.sqrt(2)
Q[4] = np.diag([-1, -1, 2])/np.sqrt(6)


def d_components(u):
    Qu = Q @ u
    axial = Qu @ u
    return axial, Qu - axial[:, None]*u


def pd_block(vector):
    """Rows are O p orbitals, columns Rh d orbitals; vector is O to Rh."""
    u = vector/np.linalg.norm(vector)
    axial, side = d_components(u)
    return (s*np.sqrt(1.5)*np.outer(u, axial)
            + p*np.sqrt(2)*side.T)


# Isolated RhO6 cluster.
cluster = np.diag([delta/2]*5 + [-delta/2]*18)
directions = np.vstack([np.eye(3), -np.eye(3)])
for n, u in enumerate(directions):
    rows = slice(5+3*n, 8+3*n)
    cluster[rows, :5] = pd_block(-u)
    cluster[:5, rows] = cluster[rows, :5].T
levels = np.linalg.eigvalsh(cluster)
e_eg = np.sqrt(delta**2/4 + 3*s**2)
e_t2g = np.sqrt(delta**2/4 + 4*p**2)
assert np.allclose(levels[-2:], e_eg, atol=1e-9)
assert np.allclose(levels[-5:-2], e_t2g, atol=1e-9)
Delta = levels[-1] - levels[-3]

# Coulomb tensor by angular quadrature, exact for these polynomials.
x, wx = np.polynomial.legendre.leggauss(8)
phi = 2*np.pi*np.arange(16)/16
X, PHI = np.meshgrid(x, phi, indexing="ij")
points = np.stack([np.sqrt(1-X**2)*np.cos(PHI),
                   np.sqrt(1-X**2)*np.sin(PHI), X], -1).reshape(-1, 3)
weights = np.repeat(wx*2*np.pi/16, 16)
orb = np.sqrt(15/(8*np.pi))*np.einsum("ni,aij,nj->an", points, Q, points)
assert np.allclose((orb*weights) @ orb.T, np.eye(5), atol=1e-12)
density = (orb[:, None]*orb[None]*weights).reshape(25, -1)
cosine = points @ points.T
P2 = (3*cosine**2 - 1)/2
P4 = (35*cosine**4 - 30*cosine**2 + 3)/8
kernel = F0 + (49*B + 7*C)*P2 + 12.6*C*P4
coulomb = (density @ kernel @ density.T).reshape(5, 5, 5, 5)

# Complete Fock space of ten d spin orbitals, without spin-orbit coupling.
lower = sp.csr_matrix([[0., 1.], [0., 0.]])
parity = sp.diags([1., -1.], format="csr")
identity = sp.identity(2, format="csr")


def annihilator(mode):
    op = sp.identity(1, format="csr")
    for n in range(10):
        factor = parity if n < mode else lower if n == mode else identity
        op = sp.kron(op, factor, format="csr")
    return op


c = [annihilator(n) for n in range(10)]
move = [[c[a].T @ c[b] + c[a+5].T @ c[b+5] for b in range(5)]
        for a in range(5)]
interaction = sp.csr_matrix((1024, 1024))
for a, b, m, n in itertools.product(range(5), repeat=4):
    value = coulomb[a, b, m, n]
    if abs(value) > 1e-11:
        term = move[a][b] @ move[m][n]
        if b == m:
            term = term - move[a][n]
        interaction = interaction + 0.5*value*term
interaction = interaction.toarray()
n_eg = np.rint((move[3][3] + move[4][4]).diagonal()).astype(int)
n_all = np.rint(sum(move[a][a] for a in range(5)).diagonal()).astype(int)
raising = sum(c[a].T @ c[a+5] for a in range(5))
sz = 0.5*sum((c[a].T @ c[a] - c[a+5].T @ c[a+5]).diagonal()
             for a in range(5))
spin2 = (raising.T @ raising).toarray() + np.diag(sz*(sz+1))


def sector(number, split=Delta, eg_number=None, spin_penalty=0.):
    mask = n_all == number
    if eg_number is not None:
        mask &= n_eg == eg_number
    ids = np.flatnonzero(mask)
    matrix = interaction[np.ix_(ids, ids)] + np.diag(split*n_eg[ids])
    matrix = matrix + spin_penalty*spin2[np.ix_(ids, ids)]
    return ids, matrix


def energies(number, eg_number=None, spin_penalty=0.):
    return np.linalg.eigvalsh(sector(number, Delta, eg_number,
                                     spin_penalty)[1])


def ground(number, split):
    ids, matrix = sector(number, split)
    values, vectors = np.linalg.eigh(matrix)
    count = int(np.sum(values-values[0] < 1e-8))
    v = vectors[:, :count]
    square = np.trace(v.T @ spin2[np.ix_(ids, ids)] @ v)/count
    return values[0], count, (-1+np.sqrt(1+4*max(square, 0)))/2


closed = energies(6, 0)[0]
excited = energies(6, 1) - closed
expected = np.sort([Delta-3*C]*9 + [Delta-3*C+8*B]*9
                   + [Delta-C]*3 + [Delta-C+16*B]*3)
assert np.allclose(excited, expected, atol=1e-8)
high_cost = energies(6, 2)[0] - closed
assert abs(high_cost - (2*Delta-5*B-8*C)) < 1e-8
pairing_threshold = Delta - high_cost/2
gap6_single = energies(7, 1)[0] + energies(5, 0)[0] - 2*closed
gap5_single = closed + energies(4, 0)[0] - 2*energies(5, 0)[0]
assert abs(gap6_single - (Delta+A+4*B-2*C)) < 1e-8
assert abs(gap5_single - (A-5*B)) < 1e-8
g6, g5 = ground(6, Delta), ground(5, Delta)
weak_split = 0.5
weak6 = ground(6, weak_split)
assert g6[1] == 1 and abs(g6[2]) < 1e-6
assert g5[1] == 6 and abs(g5[2]-0.5) < 1e-6
assert weak6[1] == 15 and abs(weak6[2]-2) < 1e-6
gap6_full = energies(7)[0] + g5[0] - 2*g6[0]
gap5_full = g6[0] + energies(4)[0] - 2*g5[0]
triplet_full = energies(6)[1] - g6[0]
singlets = energies(6, spin_penalty=50.)
singlet_full = singlets[1] - singlets[0]

# Ideal spinel framework: four Rh and eight O per primitive cell.
translations = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]])
rh = np.array([[0, 0, 0], [0, 1, 1], [1, 0, 1], [1, 1, 0]])
o_cube = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 1]])
sites = np.vstack([rh, o_cube, -o_cube])
shift = np.vstack([np.zeros((4, 3)), 1-2*o_cube, -(1-2*o_cube)])
slices = [slice(5*i, 5*i+5) for i in range(4)]
slices += [slice(20+3*i, 23+3*i) for i in range(8)]
bonds = []
for i, j in itertools.product(range(12), repeat=2):
    for n in itertools.product(range(-2, 3), repeat=3):
        vector = sites[j] + np.array(n) @ translations - sites[i]
        length2 = int(vector @ vector)
        mixed = (i < 4) != (j < 4)
        if (mixed and length2 == 1) or (not mixed and length2 == 2):
            bonds.append((i, j, vector))
for i in range(12):
    count = sum(a == i and (a < 4) != (b < 4) for a, b, v in bonds)
    assert count == (6 if i < 4 else 3)

# Orbital angular momentum in the real d basis.
L = []
for axis in range(3):
    G = np.zeros((3, 3))
    i, j = (axis+1) % 3, (axis+2) % 3
    G[i, j], G[j, i] = -1, 1
    L.append(np.array([[1j*np.trace(Q[a] @ (G@Q[b]-Q[b]@G))
                        for b in range(5)] for a in range(5)]))
assert np.allclose(sum(m@m for m in L), 6*np.eye(5), atol=1e-12)
assert np.allclose(L[0]@L[1]-L[1]@L[0], 1j*L[2], atol=1e-12)
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]


def lattice(k, dd=(0., 0.), pp=(0., 0.), displacement=0., zeta=0.):
    H = np.zeros((len(k), 44, 44), complex)
    H[:, range(44), range(44)] = [delta/2]*20 + [-delta/2]*24
    for i, j, ideal in bonds:
        vector = ideal + displacement*(shift[j]-shift[i])
        u = vector/np.linalg.norm(vector)
        if i >= 4 and j < 4:
            block = pd_block(vector)
        elif i < 4 and j >= 4:
            block = pd_block(-vector).T
        elif i < 4:
            axial, side = d_components(u)
            block = 1.5*dd[0]*np.outer(axial, axial)
            block = block + 2*dd[1]*(side @ side.T)
        else:
            block = pp[1]*np.eye(3) + (pp[0]-pp[1])*np.outer(u, u)
        H[:, slices[i], slices[j]] += (np.exp(1j*(k@ideal))[:, None, None]
                                      * block)
    if zeta:
        H = np.kron(np.eye(2)[None], H)
        for axis in range(3):
            orbital = np.zeros((44, 44), complex)
            for i in range(4):
                orbital[slices[i], slices[i]] = L[axis]
            H += zeta*np.kron(pauli[axis]/2, orbital)[None]
    return H


def band_gap(values, filled):
    return values[:, filled].min() - values[:, filled-1].max()


mesh_n = 8
fractions = np.array(list(itertools.product(range(mesh_n), repeat=3)))/mesh_n
kpoints = fractions @ (2*np.pi*np.linalg.inv(translations).T)
bands = np.linalg.eigvalsh(lattice(kpoints))
top_formula = np.sqrt(delta**2/4 + 8*p**2)
bound = e_eg - top_formula
gap_closed, gap_hole = band_gap(bands, 36), band_gap(bands, 34)
assert abs(bands[:, 35].max()-top_formula) < 1e-9
assert bands[:, 36].min() >= e_eg-1e-9
assert gap_closed >= bound-1e-9 and bound > 0
assert gap_hole <= 1e-9
gamma_values, gamma_vectors = np.linalg.eigh(lattice(np.zeros((1, 3)))[0])
assert np.allclose(gamma_values[32:36], top_formula, atol=1e-9)
edge = np.mean(abs(gamma_vectors[:, 32:36])**2, axis=1)
t_ids = [5*i+a for i in range(4) for a in range(3)]
e_ids = [5*i+a for i in range(4) for a in (3, 4)]
t_weight, e_weight, o_weight = edge[t_ids].sum(), edge[e_ids].sum(), edge[20:].sum()
assert abs(t_weight-(1+delta/(2*top_formula))/2) < 1e-9
assert e_weight < 1e-9

# Four effects omitted from the basic lattice model, at trial strengths.
# Zn states and band-model repulsion stay omitted and can also shift the gap.
# Gaps are taken over the k mesh, so a finer mesh can lower them slightly.
dd, pp, displacement, zeta = (-0.3, 0.1), (0.4, -0.1), 0.04, 0.15
cases = [("Rh-Rh hopping", dict(dd=dd)),
         ("O-O hopping", dict(pp=pp)),
         ("trigonal O shift", dict(displacement=displacement)),
         ("spin-orbit", dict(zeta=zeta)),
         ("all four", dict(dd=dd, pp=pp, displacement=displacement,
                           zeta=zeta))]
effects = []
for name, options in cases:
    values = np.linalg.eigvalsh(lattice(kpoints, **options))
    factor = 2 if options.get("zeta", 0) else 1
    effects.append((name, band_gap(values, 36*factor),
                    band_gap(values, 34*factor)))
thermal = boltzmann*300/charge

print(f"Input delta, pd-sigma, pd-pi: {delta:.2f}, {s:.2f}, {p:.2f} eV")
print(f"Input B, C, F0: {B:.3f}, {C:.3f}, {F0:.3f} eV; A = {A:.3f} eV")
print(f"Cluster t2g and eg levels: {levels[-3]:.4f}, {levels[-1]:.4f} eV")
print(f"Cluster splitting Delta: {Delta:.4f} eV")
print(f"Single-configuration low-spin threshold: {pairing_threshold:.4f} eV")
print(f"High-spin minus low-spin energy: {high_cost:.4f} eV")
print(f"d6 ground degeneracy and spin: {g6[1]}, {g6[2]:.1f}")
print(f"d5 ground degeneracy and spin: {g5[1]}, {g5[2]:.1f}")
print(f"d6 at Delta={weak_split:.2f} eV, degeneracy and spin: "
      f"{weak6[1]}, {weak6[2]:.1f}")
print(f"Single-configuration triplet levels: {excited[0]:.4f}, "
      f"{Delta-3*C+8*B:.4f} eV")
print(f"Single-configuration singlet levels: {Delta-C:.4f}, "
      f"{Delta-C+16*B:.4f} eV")
print(f"Full d-shell first triplet, singlet: {triplet_full:.4f}, "
      f"{singlet_full:.4f} eV")
print(f"Atomic charge gap d6, single/full: {gap6_single:.4f}, "
      f"{gap6_full:.4f} eV")
print(f"Atomic charge gap d5, single/full: {gap5_single:.4f}, "
      f"{gap5_full:.4f} eV")
print(f"Spinel k mesh: {mesh_n} x {mesh_n} x {mesh_n}")
print(f"Valence top, conduction bottom: {bands[:,35].max():.4f}, "
      f"{bands[:,36].min():.4f} eV")
print(f"t2g band-group width: {bands[:,35].max()-bands[:,24].min():.4f} eV")
print(f"Lower bound on d6 gap, ideal Rh-O model only: {bound:.4f} eV")
print(f"Computed d6 band gap: {gap_closed:.4f} eV")
print(f"Computed d5 band separation (negative=overlap): {gap_hole:.4f} eV")
print(f"Valence-edge weights Rh t2g, Rh eg, O 2p: {t_weight:.4f}, "
      f"{abs(e_weight):.4f}, {o_weight:.4f}")
print(f"Correction inputs dd-sigma, dd-pi: {dd[0]:.2f}, {dd[1]:.2f} eV")
print(f"Correction inputs pp-sigma, pp-pi: {pp[0]:.2f}, {pp[1]:.2f} eV")
print(f"O shift per Cartesian axis: {displacement:.3f} Rh-O distances")
print(f"Spin-orbit constant: {zeta:.3f} eV")
for name, closed_gap, hole_gap in effects:
    print(f"With {name}: d6 gap {closed_gap:.4f} eV, "
          f"d5 separation {hole_gap:.4f} eV")
print(f"Thermal energy at 300 K: {thermal:.5f} eV")
print(f"d6 band gap / thermal energy: {gap_closed/thermal:.1f}")
print("all assertions hold")
```

It prints:

```
Input delta, pd-sigma, pd-pi: 2.00, -3.00, 1.10 eV
Input B, C, F0: 0.050, 0.200, 2.000 eV; A = 1.720 eV
Cluster t2g and eg levels: 2.4166, 5.2915 eV
Cluster splitting Delta: 2.8749 eV
Single-configuration low-spin threshold: 0.9250 eV
High-spin minus low-spin energy: 3.8998 eV
d6 ground degeneracy and spin: 1, 0.0
d5 ground degeneracy and spin: 6, 0.5
d6 at Delta=0.50 eV, degeneracy and spin: 15, 2.0
Single-configuration triplet levels: 2.2749, 2.6749 eV
Single-configuration singlet levels: 2.6749, 3.4749 eV
Full d-shell first triplet, singlet: 2.3022, 2.7242 eV
Atomic charge gap d6, single/full: 4.3949, 4.4074 eV
Atomic charge gap d5, single/full: 1.4700, 1.5356 eV
Spinel k mesh: 8 x 8 x 8
Valence top, conduction bottom: 3.2680, 5.2915 eV
t2g band-group width: 2.2680 eV
Lower bound on d6 gap, ideal Rh-O model only: 2.0235 eV
Computed d6 band gap: 2.0235 eV
Computed d5 band separation (negative=overlap): -0.5825 eV
Valence-edge weights Rh t2g, Rh eg, O 2p: 0.6530, 0.0000, 0.3470
Correction inputs dd-sigma, dd-pi: -0.30, 0.10 eV
Correction inputs pp-sigma, pp-pi: 0.40, -0.10 eV
O shift per Cartesian axis: 0.040 Rh-O distances
Spin-orbit constant: 0.150 eV
With Rh-Rh hopping: d6 gap 1.8179 eV, d5 separation -0.5439 eV
With O-O hopping: d6 gap 2.2450 eV, d5 separation -0.3602 eV
With trigonal O shift: d6 gap 0.7691 eV, d5 separation -0.2147 eV
With spin-orbit: d6 gap 2.0209 eV, d5 separation -0.5301 eV
With all four: d6 gap 1.6859 eV, d5 separation -0.3540 eV
Thermal energy at 300 K: 0.02585 eV
d6 band gap / thermal energy: 78.3
all assertions hold
```
